# Vacancy isotherm of praseodymium-doped ceria: power law and saturation plateau: test program

```python
"""
Result under test: the oxygen-vacancy isotherm of Pr_x Ce_(1-x) O_(2-delta).
  r = [Pr3+]/[Pr4+],  kappa = sqrt(K_Ce/K_Pr),  s = kappa*r = [Ce3+]/[Ce4+]
  2 delta = a + x r/(1+r) + (1-x-a) s/(1+s)
  p = (K_Pr (2-delta)/(delta r^2))^2
delta: vacancies per formula unit; p: oxygen pressure / 1 bar;
x: Pr fraction; a: fraction of fixed trivalent acceptors (zero in the main model);
K_Pr, K_Ce: constants of 2 M4+ + O_O = 2 M3+ + V_O + 1/2 O2.
Limits for a = 0: delta ~ p^(-1/6) at weak reduction; delta is close to x/2 when
nearly all Pr but hardly any Ce is reduced.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

K_B = const.k / const.e  # eV/K


def point(r, k_pr, k_ce, x, a=0.0):
    s = r * np.sqrt(k_ce / k_pr)
    pr3 = x * r / (1 + r)
    ce3 = (1 - x - a) * s / (1 + s)
    delta = (a + pr3 + ce3) / 2
    p = (k_pr * (2 - delta) / (delta * r**2))**2
    return delta, p, pr3, ce3


def slope(r, k_pr, k_ce, x, a=0.0):
    """Closed form of d ln(delta) / d ln(p)."""
    s = r * np.sqrt(k_ce / k_pr)
    delta = point(r, k_pr, k_ce, x, a)[0]
    d = (x * r / (1 + r)**2 + (1 - x - a) * s / (1 + s)**2) / 2
    return -(d / delta) / (4 + 4 * (d / delta) / (2 - delta))


def solve_r(p, k_pr, k_ce, x, a=0.0):
    def mismatch(log_r):
        return np.log(point(np.exp(log_r), k_pr, k_ce, x, a)[1]) - np.log(p)
    return np.exp(brentq(mismatch, -40, 40, xtol=1e-13))


def delta_of_p(p, k_pr, k_ce, x, a=0.0):
    return point(solve_r(p, k_pr, k_ce, x, a), k_pr, k_ce, x, a)[0]


def log_slope(function, p, h=1e-3):
    """Central difference of ln(function) with respect to ln(p)."""
    return np.log(function(p * np.exp(h)) / function(p * np.exp(-h))) / (2 * h)


def log_binomial(total, k):
    return gammaln(total + 1) - gammaln(k + 1) - gammaln(total - k + 1)


def lattice_delta(p, k_pr, k_ce, x, cells):
    """Mean vacancy content from a finite-lattice partition sum up to delta = 1/4."""
    n_pr = round(x * cells)
    n_ce = cells - n_pr
    n = np.arange(cells // 4 + 1)
    m = np.arange(n_pr + 1)
    e = np.arange(n_ce + 1)
    w_vac = log_binomial(2 * cells, n) - n * np.log(p) / 2
    w_pr = log_binomial(n_pr, m) + m * np.log(k_pr) / 2
    w_ce = log_binomial(n_ce, e) + e * np.log(k_ce) / 2
    on_ce = 2 * n[:, None] - m[None, :]
    allowed = (on_ce >= 0) & (on_ce <= n_ce)
    w = np.where(allowed, w_ce[np.clip(on_ce, 0, n_ce)], -np.inf)
    w = w + w_vac[:, None] + w_pr[None, :]
    w = np.exp(w - w.max())
    return np.sum(w.sum(axis=1) * n) / w.sum() / cells


def paired_delta(p, k_pr, x, boltz):
    """Total vacancies if a vacancy may bind one Pr3+ on 4 neighbour sites."""
    def parts(free_pr3):
        v = free_pr3 / (2 + 4 * boltz * free_pr3)
        return v, 4 * boltz * v * free_pr3

    def balance(free_pr3):
        v, q = parts(free_pr3)
        return (free_pr3**2 * v * np.sqrt(p)
                - k_pr * (x - free_pr3 - q)**2 * (2 - v - q))
    b = 2 - 4 * boltz * x
    largest = 4 * x / (b + np.sqrt(b * b + 64 * boltz * x))
    return sum(parts(brentq(balance, 0, largest, xtol=1e-18)))


# ---------- example parameters: rough typical values ----------
x = 0.10
H_PR, S_PR = 1.9, 1.1e-3      # eV, eV/K
H_CE, S_CE = 4.7, 1.5e-3      # eV, eV/K
P_AIR = 0.21                  # bar
LATTICE = 0.541               # nm
EPS_R = 25.0
ACCEPTOR = 1e-3
PAIR_BINDING = 0.2            # eV


def equilibrium_constants(temp):
    return (np.exp(-(H_PR - temp * S_PR) / (K_B * temp)),
            np.exp(-(H_CE - temp * S_CE) / (K_B * temp)))


KP = {t: equilibrium_constants(t) for t in (873, 1073)}
kp_cold, kc_cold = KP[873]
kp_hot, kc_hot = KP[1073]

# ---------- isotherm against the finite-lattice partition sum ----------
errors = {2500: [], 10000: []}
for r in (0.3, 1.0, 5.0, 30.0, 100.0):
    d, p, _, _ = point(r, 1e-3, 1e-9, x)
    for cells in errors:
        errors[cells].append(abs(lattice_delta(p, 1e-3, 1e-9, x, cells) / d - 1))
worst_lattice = max(errors[10000])
error_ratio = sum(errors[2500]) / sum(errors[10000])
assert worst_lattice < 5e-3
assert 3 < error_ratio < 5    # finite-size error falls as 1/cells
lattice_air = lattice_delta(P_AIR, kp_hot, kc_hot, x, 10000)
assert abs(lattice_air / delta_of_p(P_AIR, kp_hot, kc_hot, x) - 1) < 5e-3

# ---------- cubic without cerium reduction: one physical root ----------
for p in (1e-8, 1e-5, 1e-2, 1.0, 100.0):
    k = kp_hot
    roots = np.roots([4 * (np.sqrt(p) + k), -k * (8 + 4 * x),
                      k * (x * x + 8 * x), -2 * k * x * x])
    good = [z.real for z in roots if abs(z.imag) < 1e-9 and 0 < z.real < x / 2]
    assert len(good) == 1
    assert abs(good[0] / delta_of_p(p, k, 0.0, x) - 1) < 1e-6

# ---------- closed slope against finite differences ----------
for a in (0.0, ACCEPTOR):
    for p in (10.0, 1e-3, 1e-8, 1e-13, 1e-18, 1e-22):
        numeric = log_slope(lambda q: delta_of_p(q, kp_hot, kc_hot, x, a), p)
        closed = slope(solve_r(p, kp_hot, kc_hot, x, a), kp_hot, kc_hot, x, a)
        assert abs(numeric - closed) < 1e-6

# ---------- weak-reduction law, its correction, and saturation ----------
numeric = log_slope(lambda q: delta_of_p(q, 1e-12, 0.0, x), 1.0)
assert abs(numeric + 1 / 6) < 2e-4
assert abs(delta_of_p(1.0, 1e-12, 0.0, x) / (1e-12 * x * x / 2)**(1 / 3) - 1) < 1e-3
p_cross = {t: 16 * KP[t][0]**2 / x**2 for t in KP}
air_cold = delta_of_p(P_AIR, kp_cold, kc_cold, x)
law_cold = (kp_cold * x * x / 2)**(1 / 3) * P_AIR**(-1 / 6)
u_cold = np.sqrt(P_AIR / p_cross[873])
corrected_cold = law_cold * (1 - 2 / 3 * u_cold**(-1 / 3))
assert abs(corrected_cold / air_cold - 1) < 5e-3 < abs(law_cold / air_cold - 1)
u_low = np.sqrt(1e-14 / p_cross[1073])
left = 1 - 2 * delta_of_p(1e-14, kp_hot, 0.0, x) / x
assert abs(left / np.sqrt(u_low / (1 - x / 4)) - 1) < 0.01
y_cross = brentq(lambda y: y**3 - (1 - y)**2, 0, 1)
y_cross_full = 2 * delta_of_p(p_cross[1073], kp_hot, kc_hot, x) / x
assert abs(y_cross_full / y_cross - 1) < 0.01
p_half = {t: KP[t][0]**2 * (8 / x - 1)**2 for t in KP}
for t in KP:
    assert abs(delta_of_p(p_half[t], *KP[t], x) / (x / 4) - 1) < 1e-3

# ---------- plateau: flattest point and its ends ----------
plateau = {}
for t, (kp, kc) in KP.items():
    kappa = np.sqrt(kc / kp)
    r_guess = np.sqrt(x / ((1 - x) * kappa))
    found = minimize_scalar(lambda g: -slope(np.exp(g), kp, kc, x) * 1e3,
                            bounds=(np.log(r_guess) - 3, np.log(r_guess) + 3),
                            method="bounded", options={"xatol": 1e-8})
    r_flat = np.exp(found.x)
    d_flat, p_flat, _, _ = point(r_flat, kp, kc, x)
    s_flat = slope(r_flat, kp, kc, x)
    assert abs(r_flat / r_guess - 1) < 0.03
    assert abs(s_flat / (-0.5 * np.sqrt((1 - x) * kappa / x)) - 1) < 0.02
    assert abs(d_flat / (x / 2) - 1) < 1e-3
    ce_slope = log_slope(
        lambda q: point(solve_r(q, kp, kc, x), kp, kc, x)[3], p_flat)
    assert abs(ce_slope + 0.25) < 0.005
    ends = []
    for factor in (0.99, 1.01):
        g = brentq(lambda g: point(np.exp(g), kp, kc, x)[0] - factor * x / 2, -10, 30)
        ends.append(point(np.exp(g), kp, kc, x)[1])
    plateau[t] = (kappa, p_flat, s_flat, ends)

# ---------- pressure at which the slope is 95 % of -1/6 ----------
p_sixth = {}
for t, (kp, kc) in KP.items():
    g = brentq(lambda g: slope(np.exp(g), kp, kc, x) + 0.95 / 6, -18, 0)
    p_sixth[t] = point(np.exp(g), kp, kc, x)[1]

# ---------- neglected fixed acceptors ----------
r_acc = solve_r(P_AIR, kp_cold, kc_cold, x, ACCEPTOR)
d_acc = point(r_acc, kp_cold, kc_cold, x, ACCEPTOR)[0]
slope_acc = slope(r_acc, kp_cold, kc_cold, x, ACCEPTOR)
steep = minimize_scalar(lambda g: slope(np.exp(g), kp_cold, kc_cold, x, ACCEPTOR),
                        bounds=(-12, 0), method="bounded", options={"xatol": 1e-8})
_, p_steep, pr_steep, _ = point(np.exp(steep.x), kp_cold, kc_cold, x, ACCEPTOR)
pr_formula = -ACCEPTOR + np.sqrt(ACCEPTOR**2 + ACCEPTOR * x)
f = pr_formula * (1 - pr_formula / x) / (ACCEPTOR + pr_formula)
assert abs(pr_steep / pr_formula - 1) < 0.03
assert abs(steep.fun / (-f / (4 + 2 * f)) - 1) < 0.01

# ---------- neglected vacancy-Pr3+ pairing ----------
assert abs(paired_delta(P_AIR, kp_cold, x, 0.0) / air_cold - 1) < 1e-6
strong = log_slope(lambda q: paired_delta(q, 1.25e-13, x, 1e6), 1.0, 0.02)
dilute = log_slope(lambda q: paired_delta(q, 1e-15, x, 10.0), 1.0, 0.02)
assert abs(strong + 0.25) < 3e-3
assert abs(dilute + 1 / 6) < 1e-3
contact = LATTICE * np.sqrt(3) / 4
coulomb = 2 * const.e / (4 * np.pi * const.epsilon_0 * EPS_R * contact * 1e-9)
paired = []
for binding in (PAIR_BINDING, coulomb):
    boltz = np.exp(binding / (K_B * 873))
    d_pair = paired_delta(P_AIR, kp_cold, x, boltz)
    s_pair = log_slope(lambda q: paired_delta(q, kp_cold, x, boltz), P_AIR)
    saturated = paired_delta(1e-18, kp_cold, x, boltz) / (x / 2)
    assert abs(saturated - 1) < 0.01
    paired.append((binding, d_pair, s_pair))

# ---------- printed results ----------
print(f"Pr fraction x = {x:.2f}; full-reduction value x/2 = {x/2:.3f}")
print(f"Pr reaction: enthalpy {H_PR} eV, entropy {S_PR*1e3:.1f} meV/K")
print(f"Ce reaction: enthalpy {H_CE} eV, entropy {S_CE*1e3:.1f} meV/K")
print(f"lattice sum: worst relative error, 10000 cells = {worst_lattice:.1e}")
print(f"lattice sum: error ratio, 2500 to 10000 cells = {error_ratio:.2f}")
print(f"lattice sum: delta in air, 1073 K = {lattice_air:.5f}")
tables = {873: (1.0, P_AIR, 1e-3, 1e-6, 1e-9, 1e-14, 1e-20, 1e-26),
          1073: (1.0, P_AIR, 1e-3, 1e-6, 1e-9, 1e-13, 1e-16, 1e-18)}
for t, (kp, kc) in KP.items():
    kappa, p_flat, s_flat, ends = plateau[t]
    print(f"--- T = {t} K: K_Pr = {kp:.3e}, K_Ce = {kc:.3e}, kappa = {kappa:.2e}")
    print("p (bar) | delta | slope | Pr3+ share of Pr | Ce3+ per formula unit")
    for p in tables[t]:
        r = solve_r(p, kp, kc, x)
        d, _, pr3, ce3 = point(r, kp, kc, x)
        print(f"{p:.2e} | {d:.5f} | {slope(r, kp, kc, x):.4f} | "
              f"{pr3/x:.4f} | {ce3:.2e}")
    print(f"crossover pressure p_c = {p_cross[t]:.3e} bar")
    print(f"half-reduction pressure = {p_half[t]:.3e} bar"
          f" = {p_half[t]*const.bar/const.torr:.3e} Torr")
    print(f"slope within 5 % of -1/6 above p = {p_sixth[t]:.3e} bar")
    print(f"flattest point of the plateau: p = {p_flat:.2e} bar, slope = {s_flat:.2e}")
    print(f"delta within 1 % of x/2: p from {ends[1]:.2e} to {ends[0]:.2e} bar")
print(f"reduced content y at p_c: reduced law {y_cross:.4f},"
      f" full at 1073 K {y_cross_full:.4f}")
print("--- air at 873 K")
print(f"delta: full {air_cold:.5f}, -1/6 law {law_cold:.5f},"
      f" corrected law {corrected_cold:.5f}")
density = 4 * air_cold / (LATTICE * 1e-7)**3
print(f"vacancy density (lattice parameter {LATTICE} nm) = {density:.2e} cm^-3")
print(f"acceptors a = {ACCEPTOR}: delta = {d_acc:.5f}, slope = {slope_acc:.4f}")
print(f"acceptors: steepest slope = {steep.fun:.4f} at p = {p_steep:.2e} bar,"
      f" [Pr3+] = {pr_steep:.4f}")
print(f"contact distance = {contact:.4f} nm, relative permittivity = {EPS_R:.0f}")
for (binding, d_pair, s_pair), name in zip(paired, ("assumed", "contact Coulomb")):
    print(f"pairing, {name} {binding:.3f} eV: delta = {d_pair:.5f},"
          f" slope = {s_pair:.4f}")
print(f"slope tests: strong pairing {strong:.4f}, dilute pairing {dilute:.4f}")
print("done: every assertion held")
```

It prints:

```
Pr fraction x = 0.10; full-reduction value x/2 = 0.050
Pr reaction: enthalpy 1.9 eV, entropy 1.1 meV/K
Ce reaction: enthalpy 4.7 eV, entropy 1.5 meV/K
lattice sum: worst relative error, 10000 cells = 1.1e-03
lattice sum: error ratio, 2500 to 10000 cells = 4.00
lattice sum: delta in air, 1073 K = 0.01341
--- T = 873 K: K_Pr = 3.760e-06, K_Ce = 2.672e-20, kappa = 8.43e-08
p (bar) | delta | slope | Pr3+ share of Pr | Ce3+ per formula unit
1.00e+00 | 0.00257 | -0.1608 | 0.0513 | 4.10e-09
2.10e-01 | 0.00329 | -0.1591 | 0.0659 | 5.35e-09
1.00e-03 | 0.00753 | -0.1489 | 0.1506 | 1.35e-08
1.00e-06 | 0.01919 | -0.1175 | 0.3838 | 4.73e-08
1.00e-09 | 0.03592 | -0.0616 | 0.7183 | 1.93e-07
1.00e-14 | 0.04875 | -0.0062 | 0.9749 | 2.94e-06
1.00e-20 | 0.05000 | -0.0004 | 0.9992 | 9.19e-05
1.00e-26 | 0.05143 | -0.0068 | 1.0000 | 2.85e-03
crossover pressure p_c = 2.262e-08 bar
half-reduction pressure = 8.822e-08 bar = 6.617e-05 Torr
slope within 5 % of -1/6 above p = 1.159e-01 bar
flattest point of the plateau: p = 1.24e-20 bar, slope = -4.35e-04
delta within 1 % of x/2: p from 6.74e-25 to 2.35e-16 bar
--- T = 1073 K: K_Pr = 4.165e-04, K_Ce = 3.049e-15, kappa = 2.71e-06
p (bar) | delta | slope | Pr3+ share of Pr | Ce3+ per formula unit
1.00e+00 | 0.01083 | -0.1405 | 0.2166 | 6.73e-07
2.10e-01 | 0.01342 | -0.1337 | 0.2684 | 8.93e-07
1.00e-03 | 0.02520 | -0.0991 | 0.5040 | 2.47e-06
1.00e-06 | 0.04086 | -0.0418 | 0.8171 | 1.09e-05
1.00e-09 | 0.04796 | -0.0103 | 0.9586 | 5.64e-05
1.00e-13 | 0.05006 | -0.0025 | 0.9956 | 5.51e-04
1.00e-16 | 0.05148 | -0.0075 | 0.9992 | 3.05e-03
1.00e-18 | 0.05463 | -0.0202 | 0.9997 | 9.28e-03
crossover pressure p_c = 2.776e-04 bar
half-reduction pressure = 1.083e-03 bar = 8.121e-01 Torr
slope within 5 % of -1/6 above p = 1.423e+03 bar
flattest point of the plateau: p = 1.56e-13 bar, slope = -2.44e-03
delta within 1 % of x/2: p from 4.33e-15 to 5.87e-12 bar
reduced content y at p_c: reduced law 0.5698, full at 1073 K 0.5684
--- air at 873 K
delta: full 0.00329, -1/6 law 0.00345, corrected law 0.00329
vacancy density (lattice parameter 0.541 nm) = 8.32e+19 cm^-3
acceptors a = 0.001: delta = 0.00364, slope = -0.1439
acceptors: steepest slope = -0.1452 at p = 2.34e-02 bar, [Pr3+] = 0.0090
contact distance = 0.2343 nm, relative permittivity = 25
pairing, assumed 0.200 eV: delta = 0.00403, slope = -0.1843
pairing, contact Coulomb 0.492 eV: delta = 0.01489, slope = -0.1750
slope tests: strong pairing -0.2495, dilute pairing -0.1667
done: every assertion held
```
